Why uniform polar angles do not give isotropic recoil directions

Question

I am writing a small cascade simulation and want to launch 5 keV silicon recoils in silicon with no preferred direction. The z axis is the wafer normal, [001]. For each recoil I draw two independent random numbers u₁ and u₂, uniform between 0 and 1, and set

θ = πu₁, φ = 2πu₂,

where θ is the polar angle from z and φ is the azimuth. Every angle is then equally likely, and the mean direction vanishes, as it should.

As a trial I gave every recoil a straight track of 10 nm. The root-mean-square displacement comes out as 7.07 nm along z but 5.00 nm along x. Nothing in this trial knows about the surface or the crystal, so where does the preference for z come from? How do I remove it, and would it matter once the tracks are realistic?

Answer

The preference comes from the line θ = πu₁. Isotropy means that equal solid angles are equally likely, and equal steps of θ do not cover equal solid angles.

Put the directions on a sphere of unit radius. The ring between θ and θ + dθ has circumference 2π sinθ and width dθ, so its solid angle is

dΩ = 2π sinθ dθ.

Near a pole the ring is short; at the equator it is long. Your recipe gives both rings the same number of recoils, and those near the pole are therefore crowded together.

To get the density that you need, divide the ring by the whole sphere, 4π:

p_iso(θ) dθ = 2π sinθ dθ/(4π) = (1/2) sinθ dθ.

Your density is p_u(θ) = 1/π, where the subscript u stands for uniform θ. In both cases φ is uniform, so the crowding per unit solid angle, relative to isotropy, is the ratio of the two:

p_u/p_iso = (1/π)/[(1/2) sinθ] = 2/(π sinθ).

This ratio is 1.86 at θ = 20° and 0.64 at the equator. It equals 1 where sinθ = 2/π, which is 39.5° from either pole. Closer to the poles you have too many recoils, and in the broad belt between you have too few. At the poles themselves the ratio diverges, but the number of recoils there stays finite, because the solid angle of the ring vanishes as sinθ and cancels the divergence.

There is a picture for this. Choosing φ selects a half-plane bounded by the z axis, and choosing θ uniformly spreads directions evenly along the half-circle in it. Each half-circle is evenly filled, but all of them meet at the two poles. In a two-dimensional simulation, where directions live on one circle, a uniform angle would be correct. The error lies in carrying that rule over to the sphere.

The mean squares

Write the direction as a unit vector n with components

n_x = sinθ cosφ, n_y = sinθ sinφ, n_z = cosθ = μ.

For isotropic directions no axis is special, so the three mean squares are equal. They add up to 1 because n has unit length. Each is therefore 1/3. The integral agrees. With μ = cosθ we have dμ = −sinθ dθ, and the minus sign is absorbed by exchanging the limits:

⟨μ²⟩_iso = (1/2) ∫₀^π cos²θ sinθ dθ
= (1/2) ∫₋₁¹ μ² dμ
= (1/2)(2/3) = 1/3.

The same substitution shows that μ has the constant density 1/2 between −1 and 1. It is the cosine that must be uniform, not the angle.

For your recipe, use cos²θ = (1 + cos2θ)/2:

⟨μ²⟩_u = (1/π) ∫₀^π (1 + cos2θ)/2 dθ
= (1/π)[θ/2 + (sin2θ)/4]₀^π
= (1/π)(π/2) = 1/2.

The transverse components share what is left. Since θ and φ are independent and ⟨cos²φ⟩ = 1/2,

⟨n_x²⟩_u = ⟨sin²θ⟩_u ⟨cos²φ⟩ = (1 − 1/2)(1/2) = 1/4,

and ⟨n_y²⟩_u is the same. The sum is 1/2 + 1/4 + 1/4 = 1, as it must be.

This accounts for your trial. A straight track of length R ends at Rn, so with R = 10 nm the root-mean-square displacements are

along z: 10 × √(1/2) = 7.07 nm,
along x: 10 × √(1/4) = 5.00 nm.

Isotropic launches would give 10 × √(1/3) = 5.77 nm along every axis. Your depth spread is too large and your lateral spread too small.

The mean direction could not warn you. Both densities are unchanged when θ is replaced by π − θ, while cosθ changes sign, so ⟨μ⟩ = 0 in both cases. If you launched into the forward hemisphere alone, the mean would show the fault. Uniform θ between 0 and π/2 gives ⟨μ⟩ = 2/π, whereas isotropy over the hemisphere gives ∫₀¹ μ dμ = 1/2. The mean squares there remain 1/2 and 1/3, because μ² is the same in both hemispheres.

How to draw the directions

Draw the cosine uniformly and keep your azimuth:

μ = 1 − 2u₁,
n = (√(1 − μ²) cosφ, √(1 − μ²) sinφ, μ).

The positive root is right because sinθ is not negative between 0 and π. If you need the angle itself, it is θ = arccos(1 − 2u₁).

A second method uses no angles. Draw three independent normal numbers g_x, g_y, g_z with zero mean and unit variance, and divide the vector by its length. The joint density is proportional to

exp(−g_x²/2) exp(−g_y²/2) exp(−g_z²/2) = exp(−|g|²/2).

It depends on the length of g and not on its direction, so the normalised vector is isotropic.

If you have already paid for a set of runs with uniform θ, you can reweight their results. Let f(θ) be the mean result of a run launched at θ, averaged over azimuth. Give each run the weight w = (π/2) sinθ, which is the inverse of the crowding ratio. Then

⟨wf⟩_u = (1/π) ∫₀^π (π/2) sinθ f(θ) dθ
= (1/2) ∫₀^π sinθ f(θ) dθ = ⟨f⟩_iso.

Here θ is the launch angle, not the direction in which the recoil ends up. The weights repair averages over independent launches. They do not turn the unweighted set into an isotropic one.

What to test

The mean square along z is a good first test, and it needs few launches. The variance of μ² under isotropy requires the fourth moment:

⟨μ⁴⟩_iso = (1/2) ∫₋₁¹ μ⁴ dμ = 1/5,
var(μ²) = 1/5 − (1/3)² = 9/45 − 5/45 = 4/45.

The fault shifts the mean by 1/2 − 1/3 = 1/6. Ask that this shift be five standard errors of the isotropic mean over N launches:

5 √[4/(45N)] = 1/6.

Squaring gives 25 × 4/(45N) = 1/36, hence

N = 25 × 36 × 4/45 = 80.

So 80 independent directions suffice for the expected shift to reach that size. An individual set will scatter around it, and about half of the faulty sets of 80 fall short of the five-error line, so use several hundred directions or more in practice. You can test the direction generator alone, without running a single cascade.

Two traps remain. The first is the choice of test axis. Take a unit vector e tilted by β from z, in the xz plane:

n·e = n_x sinβ + n_z cosβ.

When this is squared and averaged, the cross term contains ⟨cosφ⟩ = 0 and drops out. For your recipe this leaves

⟨(n·e)²⟩_u = (1/4) sin²β + (1/2) cos²β
= (1/4)(1 − cos²β) + (1/2) cos²β
= (1 + cos²β)/4.

This equals 1/3 when 1 + cos²β = 4/3, that is, when cos²β = 1/3 and β = 54.7°. The [111] direction makes just this angle with [001]. A test of the mean square along [111] alone would pass your faulty recipe. Compare the mean squares along x, y and z instead.

The second trap is that a value of 1/3 along all three axes still does not prove isotropy. Take the six directions ±x, ±y, ±z with equal probability. Two of the six have μ² = 1 and the others have μ² = 0, so ⟨μ²⟩ = 2/6 = 1/3. The fourth moment is also 1/3, because 1⁴ = 1, whereas isotropy requires 1/5. For uniform θ the fourth moment follows from squaring the double-angle formula:

cos⁴θ = (1 + 2 cos2θ + cos²2θ)/4.

Over the range 0 to π, cos2θ averages to 0 and cos²2θ to 1/2, so

⟨μ⁴⟩_u = (1 + 0 + 1/2)/4 = 3/8.

A histogram of μ is more informative than either moment: it should be flat between −1 and 1. The azimuth should be flat too, and independent of μ.

Where the error is largest

Quantities that depend only on directions close to the poles suffer more than the mean square does. Consider the two cones of half-angle α around +z and −z. The fractions of launches inside them are

F_iso = 2 × (1/2) ∫₀^α sinθ dθ = 1 − cosα,
F_u = 2 × (1/π) ∫₀^α dθ = 2α/π,

with α in radians. For α = 5° these are 0.381% and 5.56%, so the faulty recipe puts 14.6 times as many recoils into the cones as isotropy would. For small α, 1 − cosα ≈ α²/2 and the ratio becomes

F_u/F_iso ≈ (2α/π)/(α²/2) = 4/(πα).

It grows without limit as the cone narrows. At the other extreme, α = 90°, the two cones cover the sphere and both fractions are 1.

The deepest part of your trial distribution is such a cone. A straight track ends more than h below its starting point, with z counted positive into the wafer, if Rμ > h. For h between 0 and R, the fractions are

isotropic: (1/2) ∫_{h/R}^{1} dμ = (1 − h/R)/2,
uniform θ: (1/π) arccos(h/R).

For h = 9 nm and R = 10 nm they are (1 − 0.9)/2 = 5.0% and arccos(0.9)/π = 14.4%. Nearly three times as many recoils as there should be would end in the last nanometre of the reach.

Does it survive realistic tracks?

A recoil does not travel straight for a fixed distance. Let R now be its mean net displacement along the launch direction, with standard deviation σ_L, and let σ_T be the standard deviation along each of the two perpendicular directions. For a 5 keV silicon recoil in silicon I take R = 10 nm, σ_L = 5 nm and σ_T = 3.5 nm as rough typical values. They set the scale and are not a range calculation.

Write the end point as Ln + k, where L is the displacement along n and k is perpendicular to n. Of the two perpendicular unit vectors, one can be chosen horizontal, and it contributes nothing to z. The other lies in the plane of n and z, and its z component has magnitude sinθ. Let k₁ be the component of k along it, with zero mean and independent of L. With the sign chosen so that this vector points towards +z,

z = Lμ + k₁ sinθ.

On squaring and averaging, the cross term vanishes. Since ⟨L²⟩ = R² + σ_L² and sin²θ = 1 − μ²,

⟨z²⟩ = c(R² + σ_L²) + (1 − c)σ_T², with c = ⟨μ²⟩.

The same formula holds for x if c is replaced by ⟨n_x²⟩. Here R² + σ_L² = 100 + 25 = 125 nm² and σ_T² = 12.25 nm², so

isotropic, any axis: √(125/3 + 12.25 × 2/3) = 7.06 nm,
uniform θ, along z: √(125/2 + 12.25/2) = 8.28 nm,
uniform θ, along x: √(125/4 + 12.25 × 3/4) = 6.36 nm.

The false preference for z is weaker than for straight tracks, but it remains. It would vanish in this model if R² + σ_L² = σ_T², when the end point no longer remembers the launch direction in its mean square.

The deep fraction changes more. If L and k₁ are normally distributed, then z at fixed θ is normal with mean Rμ and variance σ_L²μ² + σ_T² sin²θ. I integrated its tail beyond 9 nm numerically over each density of θ. The result is 10.5% for isotropic launches and 15.3% for uniform θ, in place of 5.0% and 14.4%. The factor of nearly three has shrunk to about one and a half. These figures move with the rough inputs. Binary-collision tracks in amorphous silicon give σ_T nearer 4.5 nm, and R and σ_L slightly above the values used here. Together these changes raise the three root-mean-square values by 0.4 to 0.9 nm and lower this factor to about 1.35. At this depth, straggling thus hides much of the fault, which is a reason to test the directions before the cascades are run. The factor depends on the depth chosen: in this model it grows with depth, because launches near the pole contribute a larger share of the deeper end points.

The model also ignores the surface and the crystal. For launches 30 nm deep, the same normal distributions put about one isotropic recoil in a million above the surface. Do not use that figure as an escape probability: real ranges need not follow a normal distribution so far out in the tail, and in a crystal a channelled recoil can travel much farther than R. What can be said is that 30 nm is well beyond the typical displacement, so the surface has little effect on the bulk of the distribution. For launches within about 10 nm of the surface it could not be ignored.

Crystal order matters for directions close to a row of atoms. The ⟨001⟩, ⟨110⟩ and ⟨111⟩ families have 6 + 12 + 8 = 26 directions, or 13 pairs of opposite cones. With a half-angle of 5° the cones do not overlap, and isotropic launches place 13 × 0.381% = 4.95% of the recoils in them. For uniform θ, a count over a million sampled directions gave 9.1%. The 5° is a chosen yardstick, not a calculated critical angle, and planes of atoms are left out. Nor are all these recoils channelled: one that starts on a lattice site and heads along its own row is aimed at the next atom of that row. Still, with z along [001], your recipe raises the share of launches close to the rows, and a crystal simulation could mistake this for a physical effect. The size of the excess depends on the half-angle chosen: the factor is 3.5 at 2°, 1.8 at 5° and 1.4 at 8°.

Should the recoils be isotropic at all?

That depends on what they represent. Isotropic launches are right when you want an average over all directions, for example to characterise the damage of a 5 keV recoil irrespective of its origin. The primary recoils of an ion beam are different, because their directions are fixed by the collision.

Let an ion of mass M₁, energy E and velocity v along z strike an atom of mass M₂ at rest, and treat the collision as elastic. The centre of mass moves along z with speed V = M₁v/(M₁ + M₂). Seen from it, the atom approaches with velocity −V along z and leaves with the same speed V in some direction s, a unit vector. Back in the laboratory, with ẑ the unit vector along z, the recoil velocity is

v_r = V(ẑ + s), |v_r|² = V²(2 + 2s_z).

Its energy is T = M₂|v_r|²/2 = M₂V²(1 + s_z). The maximum, at s_z = 1, is

T_max = 2M₂V² = 4M₁M₂E/(M₁ + M₂)²,

where E = M₁v²/2 was used. If ψ is the angle between the recoil and the beam, then

cosψ = V(1 + s_z)/[V√(2 + 2s_z)] = √[(1 + s_z)/2],

and therefore

cos²ψ = (1 + s_z)/2 = T/T_max.

Take a 50 keV arsenic ion in silicon, a case of the kind met in implantation for doping. With masses 74.92 and 28.09 atomic mass units, T_max = 39.7 keV. A 5 keV primary recoil from an ion that has not yet been deflected then has cos²ψ = 5/39.7 = 0.126, so it leaves at 69° to the beam. For a beam along z, the axial mean square of such recoils is 0.126 instead of 0.333. This departure from isotropy is larger than the one made by your recipe, and it has the opposite sign. The number applies to the first part of the ion's path only. Deflection of the ion before the collision changes the angle to z, and slowing down lowers T_max, so that a 5 keV recoil leaves closer to the ion's direction: cos²ψ reaches 1/2 when the ion has fallen to 12.6 keV. Averaged over the whole path, the mean square can therefore lie much nearer 1/3, although the recoils still go mainly forward. To simulate an implant, take the recoil directions from the collisions. An isotropic generator, however correct, answers another question.

The same kinematics gives a case in which 1/2 is the right answer. Suppose the scattering is isotropic in the centre-of-mass frame, as for hard spheres. Then s_z is uniform between −1 and 1, and t = (1 + s_z)/2 = cos²ψ is uniform between 0 and 1. Averaged over all recoil energies,

⟨cos²ψ⟩ = ∫₀¹ t dt = 1/2,
⟨cosψ⟩ = ∫₀¹ √t dt = 2/3.

These recoils all go forward, since cosψ is not negative, and their mean cosine of 2/3 distinguishes them from your launches, whose mean cosine is zero. A mean square of 1/2 is thus evidence of a fault when the directions were meant to be isotropic. By itself it does not say how they were made.

For your direction-averaged launches, replace θ = πu₁ by cosθ = 1 − 2u₁ and leave the rest of the generator as it is.
